# A Third Alloy Component Can Lower Mass Disorder

## Definitions and conventions

Let each site of a mixed sublattice carry an atom of mass \(m_i\) with probability \(c_i\), independently of the other sites, with \(\sum_i c_i=1\). The mean mass and the mass variance are

\[
\bar m=\sum_i c_i m_i,\qquad W=\sum_i c_i(m_i-\bar m)^2 .
\]

The primitive cell has volume \(V\) and mean mass \(M\), which includes any pure sublattice. The dimensionless disorder parameter is \(\Gamma=W/M^2\). The algebra is in atomic units with \(k_B\) kept. The rate \(1/\tau\) is the decay rate of phonon energy, not of amplitude.

The claim to be examined is that more components mean stronger mass disorder.

## The counter-example

Take masses \(m_0-\Delta/2\) and \(m_0+\Delta/2\) in equal amounts. The mean is \(m_0\), and

\[
W_2=\tfrac12\frac{\Delta^2}{4}+\tfrac12\frac{\Delta^2}{4}=\frac{\Delta^2}{4}.
\]

Now add a third species of mass \(m_0\), so that all three fractions are \(1/3\). The mean stays at \(m_0\), and the new species contributes nothing to the variance:

\[
W_3=\tfrac13\frac{\Delta^2}{4}+\tfrac13\cdot 0+\tfrac13\frac{\Delta^2}{4}=\frac{\Delta^2}{6}=\frac23\,W_2 .
\]

The variance has fallen by one third. The ideal mixing entropy per site, \(-k_B\sum_i c_i\ln c_i\), has meanwhile risen from \(k_B\ln2=0.693\,k_B\) to \(k_B\ln3=1.099\,k_B\). For equal fractions, entropy depends only on how many species share the sites; variance measures how far their masses lie from the mean.

A nearly ideal case is Al\(_{0.5}\)In\(_{0.5}\)As with gallium added to make the cations equimolar. The Al and In masses, 26.98 and 114.82 u, have mean 70.90 u; gallium has 69.72 u. Thus \(W_2=(87.84/2)^2=1929\) u² and \(W_3=1286\) u², a ratio of 0.667. With arsenic included, \(M\) is 145.8 u before and 145.4 u after, so \(\Gamma\) falls from 0.0907 to 0.0608, a ratio of 0.670.

## The correct general statement

**Adding a species.** Replace a fraction \(x\) of the mixed sites, \(0<x<1\), by a species of mass \(\bar m+d\), keeping the proportions of the old species. The new mean is \(\bar m+xd\). About the old mean, the mean square deviation is \((1-x)W+xd^2\). Subtracting the square of the shift of the mean gives

\[
W'=(1-x)W+xd^2-x^2d^2=(1-x)W+x(1-x)d^2 .
\]

The condition \(W'<W\) becomes \((1-x)d^2<W\), or

\[
|d|<\sqrt{\frac{W}{1-x}} .
\]

For \(x=1/3\) and a 50:50 binary the limit is \(\sqrt{3/2}\,\Delta/2\). The third mass may therefore lie somewhat outside the binary's range and still lower \(W\). In the arsenide the window is 17.1 to 124.7 u. Farther out the effect reverses: equimolar masses \(a,\ a+\Delta,\ a+2\Delta\) have \(W=2\Delta^2/3\), which is \(8/3\) of the variance of the first two alone.

Scattering depends on \(\Gamma\), whose denominator also changes. With \(u=d/M\), the new cell mass is \(M(1+xu)\), and \(\Gamma'<\Gamma\) means

\[
(1-x)\Gamma+x(1-x)u^2<\Gamma(1+2xu+x^2u^2).
\]

Collecting terms and dividing by \(x>0\),

\[
(1-x-x\Gamma)u^2-2\Gamma u-\Gamma<0 .
\]

If \(1-x-x\Gamma>0\), this holds between the roots

\[
u_\pm=\frac{\Gamma\pm\sqrt{\Gamma(1-x)(1+\Gamma)}}{1-x-x\Gamma},
\]

because \(\Gamma^2+\Gamma(1-x-x\Gamma)=\Gamma(1-x)(1+\Gamma)\). For the arsenide the window is 32.8 to 150.5 u. It is shifted upwards because a heavy addition also raises \(M\).

**A bound for any number of components.** Let all masses lie between \(a\) and \(b\). Then \((b-m_i)(m_i-a)\ge0\) for every species. Averaging, with \(\overline{m^2}=W+\bar m^2\), gives

\[
(a+b)\bar m-ab-W-\bar m^2\ge0
\quad\Longrightarrow\quad
W\le(b-\bar m)(\bar m-a)\le\frac{(b-a)^2}{4}.
\]

The first bound is reached when every atom has mass \(a\) or \(b\). So for any alloy in this range there is a binary of the end masses with the same mean and at least as large a \(W\). With the same pure sublattice, \(M\) is also the same, so the statement holds for \(\Gamma\). The largest \(W\) belongs to the 50:50 binary. The largest \(\Gamma\) need not: at 50:50 the slope of \(W\) with \(\bar m\) vanishes while \(1/M^2\) still grows towards lighter means.

For \(N\ge2\) equally spaced, equimolar masses spanning \(\Delta\), write \(m_j=a+j\Delta/(N-1)\), \(j=0,\dots,N-1\). The variance of \(j\) is

\[
\frac{(N-1)(2N-1)}6-\frac{(N-1)^2}{4}=\frac{(N-1)(N+1)}{12},
\]

so \(W=\Delta^2(N+1)/[12(N-1)]\). This falls from \(\Delta^2/4\) at \(N=2\) towards \(\Delta^2/12\).

## From variance to phonon scattering

For a long acoustic wave the atoms of a cell move together. Let the mass of cell \(l\) be \(M(1+\varepsilon_l)\), with \(\langle\varepsilon_l\rangle=0\) and \(\langle\varepsilon_l\varepsilon_{l'}\rangle=\Gamma\delta_{ll'}\). With unchanged force constants, the equation of motion divided by \(M\) is

\[
(\omega^2+\omega^2\varepsilon-D)\,\mathbf u=0,
\]

where \(D\) is the force-constant matrix divided by \(M\). Let \(G_0=(\omega^2-D+i0)^{-1}\). Expanding the full response in \(\varepsilon\) and averaging, the first-order term vanishes and the second-order term is \(G_0\Sigma G_0\), with \(\Sigma=\omega^4\Gamma\,(G_0)_{ll}\). For a wave of polarization \(\mathbf e\), and \(N_c\) cells,

\[
\operatorname{Im}\Sigma=-\pi\omega^4\Gamma\frac1{N_c}\sum_{\mathbf q'j'}(\mathbf e\cdot\mathbf e')^2\delta(\omega^2-\omega'^2)
=-\frac{\pi}{2}\omega^3\Gamma\rho(\omega).
\]

Here \(\delta(\omega^2-\omega'^2)=\delta(\omega-\omega')/(2\omega)\), and \(\rho\) is the polarization-weighted density of modes per cell. The pole shifts by \(\delta\omega=\Sigma/(2\omega)\). Energy decays at twice the amplitude rate, so

\[
\frac1\tau=-2\operatorname{Im}\delta\omega=\frac{\pi}{2}\omega^2\Gamma\rho(\omega).
\]

In a Debye model with one sound speed \(v\), the three final polarizations satisfy \(\sum_{j'}(\mathbf e\cdot\mathbf e'_{j'})^2=1\). Hence

\[
\rho=\frac{V}{(2\pi)^3}\frac{4\pi\omega^2}{v^3}=\frac{V\omega^2}{2\pi^2v^3},
\qquad
\frac1\tau=\frac{V\Gamma\omega^4}{4\pi v^3}.
\]

The scattering is equally strong into \(\mathbf q'\) and \(-\mathbf q'\), so scattered waves carry no average heat current, and this rate also relaxes the current. At fixed \(V\), \(v\) and \(\omega\), the ideal third species lowers it by one third, to leading order in disorder.

**A test in one dimension.** Let \(k\) be the phase advance per cell, so waves travel \(c=\omega/k\) cells per unit time. The density of modes is \(1/(\pi c)\), giving \(1/\tau=\omega^2\Gamma/(2c)\). Half of this is backward scattering. Dividing that half by \(c\) gives a reflection probability \(R=\Gamma k^2/4\) per cell.

A real solution has right- and left-going amplitudes \(A\) and \(A^*\). A cell changes \(A\) to \(\alpha A+\beta A^*\), with \(|\alpha|^2=1/(1-R)\) and \(|\beta|<|\alpha|\). Averaged over a uniform phase, \(\ln|\alpha+\beta e^{i\theta}|^2\) equals \(\ln|\alpha|^2\simeq R\). The amplitude therefore grows at the rate \(\gamma=R/2=\Gamma k^2/8\) per cell.

This was tested by propagating waves through 20,000 random cation–arsenic chains of 3,000 cells, with equal springs and \(k=0.3\). The growth was \(1.028\times10^{-3}\) per cell for the binary and \(0.683\times10^{-3}\) for the ternary; the formula gives \(1.020\times10^{-3}\) and \(0.684\times10^{-3}\). The simulated ratio was 0.664, against 0.670 for the ratio of \(\Gamma\). Each run has a sampling scatter of about 0.5% and a ratio of about 1%, so the last digits are noise. The infinite-chain values are \(1.026\times10^{-3}\) and \(0.687\times10^{-3}\), with ratio 0.670.

**Order matters too.** If equal cations occupy adjacent cells in pairs, their reflected amplitudes add as \(1+e^{2ik}\). Relative to two independent cells, the reflected power changes by \(|1+e^{2ik}|^2/2=1+\cos2k\). At \(k=0.3\) this is 1.83; the simulated ternary gave 1.86. The gap is mostly sampling scatter, since the infinite-chain value is 1.83. For long waves the factor tends to 2, enough to outweigh the one-third reduction. Composition fixes \(W\), but pair correlations between sites can change the scattering at the same \(W\) and \(M\).

## Why conductivity changes less

Each classical mode has heat capacity \(k_B\), and three branches have mode density \(3\omega^2/(2\pi^2v^3)\) per volume. The kinetic formula, with a factor \(v^2\tau/3\), gives

\[
\kappa=\frac{k_B}{2\pi^2v}\int_0^{\omega_D}\omega^2\tau\,d\omega,
\qquad \frac1\tau=A\omega^4+B\omega^2 .
\]

Here \(A=V\Gamma/(4\pi v^3)\), \(B\omega^2\) is a model anharmonic rate, and \(\omega_D=v(6\pi^2/V)^{1/3}\). Without mass disorder, \(\kappa_0=k_B\omega_D/(2\pi^2vB)\). Cancelling \(\omega^2\) and integrating \(1/(B+A\omega^2)\),

\[
\frac{\kappa}{\kappa_0}=\frac{\arctan s}{s},
\qquad
s^2=\frac{A\omega_D^2}{B}=\frac{\pi V\Gamma\omega_D\kappa_0}{2k_Bv^2}.
\]

For \(s\ll1\), disorder hardly matters. For \(s\gg1\), \(\kappa\simeq\pi\kappa_0/(2s)\propto\Gamma^{-1/2}\), so the ideal third species raises \(\kappa\) by \(\sqrt{3/2}=1.22\), not by 1.5.

In a film, add a boundary rate \(C=v/L\), where \(L\) is the thickness. If \(B\) is negligible and the cutoff remote, substituting \(\omega=(C/A)^{1/4}z\) gives

\[
\int_0^\infty\frac{\omega^2\,d\omega}{C+A\omega^4}
=A^{-3/4}C^{-1/4}\int_0^\infty\frac{z^2\,dz}{1+z^4}.
\]

The gain is then \((3/2)^{3/4}=1.36\). More generally, let \(r<1\) be the ratio of new to old \(\Gamma\), and hold all other resistive rates \(Q\ge0\) fixed. Since \(rA\omega^4+Q\ge r(A\omega^4+Q)\), no lifetime grows by more than \(1/r\), and neither does \(\kappa\).

## The arsenide at 300 K

The rough inputs are \(v=3000\) m/s, \(\kappa_0=50\) W/(m K) and \(V=50.3\) cubic ångström, all held fixed when gallium is added. The cutoff energy is 20.8 meV. These give \(s=9.56\) for the binary and 7.83 for the ternary, so

\[
\kappa_2=50\,\frac{\arctan9.56}{9.56}=7.7,\qquad
\kappa_3=50\,\frac{\arctan7.83}{7.83}=9.2\ \text{W/(m K)}.
\]

The gain is 1.20, close to the strong-disorder limit. In a 100 nm film the model gives 2.1 and 2.7 W/(m K), a gain of 1.29. The rate \(v/L\) ignores the direction of heat flow. In-plane flow with diffuse surfaces (Fuchs–Sondheimer) gives 2.7 and 3.5 W/(m K), and a cross-plane rate \(4v/(3L)\) gives 1.9 and 2.5, while the gain stays 1.29. Both lie below the ceiling \(1/0.670=1.49\).

The binary is close to the AlInAs barrier composition grown on InP, but real layers break several assumptions. Cations also differ in size. With rough lattice constants of 5.66, 5.65 and 6.06 Å for AlAs, GaAs and InAs, gallium lowers the relative size variance by just 7%. Adding this variance to \(\Gamma\) with a rough strain factor of 40 lowers the binary's bulk \(\kappa\) to 6.3 W/(m K) and the gain to 1.14. The factor is not well known: 20 gives a gain of 1.16, and 80 gives 1.11. The model is also not calibrated. For InGaAs matched to InP, with a host value of 40 W/(m K), it gives about 14 W/(m K) from mass disorder alone and about 8 with the factor 40, whereas measured values are near 5. The absolute conductivities here probably run high as well. The host also changes: if the ternary's \(\kappa_0\) is 20% lower, the gain without strain is 1.06, and a drop of about 29% cancels it. Doubling the ternary's \(\Gamma\) at every frequency turns the gain into a loss, with a ratio of 0.87. This overstates the effect of paired cations, because only long waves see the full doubling, so it does not show that pairing alone would give a loss. The mean lattice constant falls by about 1%, so the equimolar ternary does not keep the binary's match to InP; defects from that mismatch are not modelled.

Three other changes to the model move the bulk gain little. It is 1.20 with quantum heat capacity and 1.22 with the ternary's own cell volume. Adding a momentum-conserving rate equal to \(B\omega^2\), treated by Callaway's method, leaves it at 1.20. The binary's \(\kappa\) falls to 5.3 W/(m K), partly because the added rate also lowers the host value from 50 to 39 W/(m K). At the cutoff the alloy rate is \(0.43\,\omega\), where weak-scattering theory is doubtful; within the model, modes whose total rate exceeds \(0.1\,\omega\) carry about 4% of the binary's heat. The alloy rate also assumes that the atoms of a cell move together, which fails for short waves. The bending of the acoustic branches near the cutoff, optical modes, elastic anisotropy and force-constant disorder are left out, so the conductivities and gains are estimates.

For choosing an alloy, the component count alone thus does not determine the mass disorder. A species near the mean mass lowers it, and can help heat flow if size disorder, unequal bond strengths, clustering and a poorer host do not take back the gain. The numerical output below lists the main values used.

## Calculated quantities

```
Ideal variance ratio, ternary/binary: 2/3
Mixing entropy binary: 0.69315 kB per site
Mixing entropy ternary: 1.0986 kB per site
Atomic weights Al, Ga, In, As: 26.9815, 69.723, 114.818, 74.9216 u
Mean of Al and In masses: 70.9 u
Mean cell mass binary: 145.82 u
Mean cell mass ternary: 145.43 u
W binary: 1928.8 u^2
W ternary with Ga: 1286.2 u^2
W ratio with Ga: 0.66683
Gamma binary: 0.090708
Gamma ternary: 0.060814
Gamma ratio: 0.67043
Third masses lowering W: 17.1-124.7 u
Third masses lowering Gamma: 32.8-150.5 u
Mode sum / Debye rate formula: 1.0028
Chain phase per cell: 0.3 rad
Chain growth binary, simulated: 0.0010278 per cell
Chain growth binary, formula: 0.0010205 per cell
Chain growth ternary, simulated: 0.00068257 per cell
Chain growth ternary, formula: 0.00068415 per cell
Chain growth ratio, simulated: 0.66411
Paired/random ternary growth, simulated: 1.8578
Paired/random ternary growth, formula: 1.8253
Rough lattice constants AlAs, GaAs, InAs: 5.66, 5.65, 6.06 angstrom
Binary cell volume: 50.308 angstrom^3
Rough sound speed: 3000 m/s
Rough host conductivity: 50 W/(m K)
Temperature: 300 K
Debye cutoff energy: 20.849 meV
Disorder strength s binary: 9.5584
Disorder strength s ternary: 7.8264
Bulk kappa binary: 7.6715 W/(m K)
Bulk kappa ternary: 9.2233 W/(m K)
Bulk kappa gain: 1.2023
Strong-disorder gain, ideal third species: 1.2246
Boundary-alloy limit gain, ideal third species: 1.3554
Upper bound on gain with Ga: 1.4916
Film thickness: 100 nm
Film kappa binary: 2.1068 W/(m K)
Film kappa ternary: 2.7272 W/(m K)
Film kappa gain: 1.2945
Rough strain factor: 40
Size variance ratio, ternary/binary: 0.93384
Strain part of Gamma, binary: 0.046593
Kappa binary with strain: 6.318 W/(m K)
Kappa gain with strain: 1.1376
Quantum heat capacity: binary kappa 7.647 W/(m K), gain 1.2015
Normal rate equal to anharmonic: binary kappa 5.286 W/(m K), gain 1.1969
Gain with ternary cell volume: 1.2155
Gain if ternary host kappa is 20% lower: 1.0643
Host kappa factor that cancels gain: 0.71435
Ternary/binary kappa if Gamma doubles by pairing: 0.87192
Ga isotope part of ternary W: 0.32 u^2
Alloy decay rate / omega at cutoff, binary: 0.42745
Heat share with decay rate > 0.1 omega: 4.4694 %
```
